**Isentropic and isothermal elastic constants of a cubic crystal**

The program tests that $C_{44}^S=C_{44}^T$ in a cubic crystal, while $C_{11}$ and $C_{12}$ both differ by $T(3B_T\alpha)^2/c$. Here $S$ and $T$ as superscripts mark constant entropy and constant temperature, $B_T$ is the isothermal bulk modulus, $\alpha$ the linear expansivity and $c$ the heat capacity per volume at fixed strain. The model is an fcc crystal with nearest-neighbour Morse bonds and quasi-harmonic phonons. The program differentiates the free energy at fixed temperature and the internal energy at fixed entropy, and asserts that the gaps agree with the law at 100, 300 and 400 K. At 400 K the $C_{11}$ and $C_{12}$ gaps are 4.80 GPa, and the $C_{44}$ gap is numerical noise. Further assertions show that the equality survives compression and a stretch along a cube axis, but fails under a standing $yz$ shear. The program also asserts that the shear responses of rotated phonon partners cancel. With phonon occupations frozen, $C_{44}$ exceeds its isothermal value by about 0.9 GPa, in agreement with the mode-sum law in the program. The printed $dC_{44}/dT$ is not converged in the phonon mesh: fine meshes give a value roughly twenty times smaller. The printed $yz$ entropy slopes, $C_{44}$ gaps and temperature change under shear shrink with it, so they show only that these effects are minute. Those gaps also take strain from the unsheared crystal, and are larger when it is measured from the sheared state.

## Program and output

```python
# Result under test: in a cubic crystal the isentropic and isothermal shear
# moduli C44 are equal, whereas C11 and C12 both differ by T*b^2/c.
#   b = (1/V) dS/d(strain) at fixed T = 3*B_T*alpha at zero stress
#   c = heat capacity per volume at fixed strain; B_T = isothermal bulk modulus
#   alpha = linear expansivity; gamma = engineering shear = 2*strain_yz
# Model: fcc crystal, nearest-neighbour Morse bonds, quasi-harmonic phonons.
# Internal units: eV, nm, K. Moduli are converted to GPa.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

DEPTH, BETA, R_MIN = 0.36, 18.0, 0.2535      # Morse: eV, 1/nm, nm
MASS_U = 63.55                             # atomic mass of copper, u
T_USE = 400.0
KB = const.k / const.e
GPA = const.e * 1e18                       # eV/nm^3 -> GPa
PHONON = const.hbar / const.e * np.sqrt(
    const.e * 1e18 / (MASS_U * const.atomic_mass))
HALF_BONDS = 0.5 * np.array([[0, 1, 1], [0, 1, -1], [1, 0, 1],
                             [1, 0, -1], [1, 1, 0], [1, -1, 0]])
ONE = np.eye(3)
ZERO = np.zeros((3, 3))
XX = np.diag([1.0, 0.0, 0.0])
XY_PLANE = np.diag([1.0, 1.0, 0.0])
ZZ = np.diag([0.0, 0.0, 1.0])
SHEAR = np.array([[0, 0, 0], [0, 0, 0.5], [0, 0.5, 0]])   # unit gamma


def make_mesh(n, offset=(0.5, 0.5, 0.5)):
    """Wavevectors in units of 2*pi/a; half offsets keep cubic symmetry."""
    axes = [2 * (np.arange(n) + s) / n for s in offset]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


MESH = make_mesh(10)


def morse(r):
    x = np.exp(-BETA * (r - R_MIN))
    return (DEPTH * (x * x - 2 * x), 2 * DEPTH * BETA * (x - x * x),
            2 * DEPTH * BETA**2 * (2 * x * x - x))


def spectrum(a, strain=ZERO, k=MESH):
    """Static energy per atom and phonon energies for a Lagrangian strain."""
    w, v = np.linalg.eigh(ONE + 2 * strain)
    bonds = a * HALF_BONDS @ ((v * np.sqrt(w)) @ v.T)
    r = np.linalg.norm(bonds, axis=1)
    n = bonds / r[:, None]
    energy, d1, d2 = morse(r)
    spring = ((d2 - d1 / r)[:, None, None] * n[:, :, None] * n[:, None, :]
              + (d1 / r)[:, None, None] * ONE)
    weight = 2 * (1 - np.cos(2 * np.pi * k @ HALF_BONDS.T))
    eig = np.linalg.eigvalsh(np.einsum("kb,bij->kij", weight, spring))
    assert eig.min() > 0, "unstable phonon"
    return energy.sum(), PHONON * np.sqrt(eig)


def free_energy(spec, t):
    e0, hw = spec
    return e0 + np.sum(hw / 2 + KB * t * np.log1p(-np.exp(-hw / (KB * t)))) / len(hw)


def entropy(spec, t):
    x = spec[1] / (KB * t)
    return KB * np.sum(x / np.expm1(x) - np.log1p(-np.exp(-x))) / len(x)


def mode_heat(hw, t):
    x = hw / (KB * t)
    return KB * (x / 2 / np.sinh(x / 2))**2


def heat_density(a, t, strain=ZERO, k=MESH):
    hw = spectrum(a, strain, k)[1]
    return GPA * mode_heat(hw, t).sum() / len(hw) / (a**3 / 4)   # GPa/K


def first_derivative(f, h):
    return (f(-2 * h) - 8 * f(-h) + 8 * f(h) - f(2 * h)) / (12 * h)


def isentropic_temperature(spec, t, s0):
    return brentq(lambda u: entropy(spec, u) - s0, 0.7 * t, 1.3 * t, xtol=1e-11)


def curvatures(a, t, direction, base=ZERO, h=2e-3):
    """Second strain derivatives of F at fixed T and of U at fixed S, GPa."""
    s0 = entropy(spectrum(a, base), t)
    f_vals, u_vals = [], []
    for j in (-2, -1, 0, 1, 2):
        spec = spectrum(a, base + j * h * direction)
        f_vals.append(free_energy(spec, t))
        t_s = isentropic_temperature(spec, t, s0)
        u_vals.append(free_energy(spec, t_s) + t_s * s0)
    stencil = np.array([-1, 16, -30, 16, -1]) / (12 * h * h)
    scale = GPA / (a**3 / 4)
    return np.array([stencil @ f_vals, stencil @ u_vals]) * scale


def lattice_slope(a, t):
    return first_derivative(lambda e: free_energy(spectrum(a * (1 + e)), t), 1e-3)


def free_lattice(t):
    return brentq(lattice_slope, 0.355, 0.370, args=(t,), xtol=1e-13)


def entropy_slope(a, t, direction, base=ZERO, k=MESH):
    """b along a strain direction, GPa/K."""
    return GPA / (a**3 / 4) * first_derivative(
        lambda e: entropy(spectrum(a, base + e * direction, k), t), 5e-4)


def log_rate(a, k, h=1e-4):
    """d ln(omega)/d gamma for each mode."""
    return (np.log(spectrum(a, h * SHEAR, k)[1])
            - np.log(spectrum(a, -h * SHEAR, k)[1])) / (2 * h)


print(f"Morse depth {DEPTH:.2f} eV, range {BETA:.1f} 1/nm, minimum {R_MIN:.4f} nm")
print(f"atomic mass {MASS_U:.2f} u, temperature of use {T_USE:.0f} K")

# Stress-free crystal: direct moduli against the thermodynamic law.
for t in (100.0, 300.0, T_USE):
    a = free_lattice(t)
    alpha = (free_lattice(t + 5) - free_lattice(t - 5)) / (10 * a)
    c11 = curvatures(a, t, XX)
    c12 = curvatures(a, t, XY_PLANE) / 2 - c11
    c44 = curvatures(a, t, SHEAR)
    bulk = (c11 + 2 * c12) / 3
    b = 3 * bulk[0] * alpha
    c = heat_density(a, t)
    law = t * b * b / c
    gap11, gap12, gap44 = np.diff(c11)[0], np.diff(c12)[0], np.diff(c44)[0]
    assert abs(gap11 / law - 1) < 5e-3 and abs(gap12 / law - 1) < 5e-3
    assert abs(gap44) < 1e-6 and abs(gap11 - gap12) < 1e-5
    print(f"{t:.0f} K: C11 gap {gap11:.4f} GPa, law {law:.4f} GPa")
    print(f"{t:.0f} K: C12 gap {gap12:.4f} GPa, C44 gap {gap44:.1e} GPa")

# The last pass of the loop leaves the state at the temperature of use.
t = T_USE
print(f"lattice constant {a:.5f} nm, expansivity {alpha*1e6:.2f} ppm/K")
print(f"C11 isothermal {c11[0]:.3f}, isentropic {c11[1]:.3f} GPa")
print(f"C12 isothermal {c12[0]:.3f}, isentropic {c12[1]:.3f} GPa")
print(f"C44 isothermal {c44[0]:.3f}, isentropic {c44[1]:.3f} GPa")
print(f"bulk modulus isothermal {bulk[0]:.3f}, isentropic {bulk[1]:.3f} GPa")
print(f"b = 3*B*alpha {b*1e3:.3f} MPa/K, heat capacity {c*1e3:.3f} MJ/(m^3 K)")
b_direct = entropy_slope(a, t, XX)
b_shear = entropy_slope(a, t, SHEAR)
assert abs(b_direct / b - 1) < 3e-3 and abs(b_shear) < 1e-8 * b_direct + 1e-12
print(f"entropy slope: xx {b_direct*1e3:.3f}, yz {b_shear*1e3:.1e} MPa/K")

# Other starting states that keep, or break, the twofold rotation. In the
# stretched and sheared ones, strain is still measured from the cubic crystal.
a_small = 0.99 * a
pressure = -lattice_slope(a_small, t) / (3 * a_small**3 / 4) * GPA
gap_pressure = np.diff(curvatures(a_small, t, SHEAR))[0]
gap_tetragonal = np.diff(curvatures(a, t, SHEAR, 0.01 * ZZ))[0]
assert abs(gap_pressure) < 1e-6 and abs(gap_tetragonal) < 1e-6
print(f"C44 gap at pressure {pressure:.2f} GPa: {gap_pressure:.1e} GPa")
print(f"C44 gap at 1% z strain: {gap_tetragonal:.1e} GPa")
gamma_big = 0.02
gap_sheared = np.diff(curvatures(a, t, SHEAR, gamma_big * SHEAR))[0]
b_big = entropy_slope(a, t, SHEAR, gamma_big * SHEAR)
law_sheared = t * b_big**2 / heat_density(a, t, gamma_big * SHEAR)
assert gap_sheared > 1e-6
assert abs(gap_sheared - law_sheared) < 0.01 * law_sheared + 2e-7
print(f"C44 gap at shear {gamma_big:.2f}: {gap_sheared:.3e} GPa, "
      f"law {law_sheared:.3e} GPa")

# Quadratic coupling, at a shear typical of a stressed metal line.
gamma0 = 1e-3
dc44_dt = (curvatures(a, t + 10, SHEAR)[0] - curvatures(a, t - 10, SHEAR)[0]) / 20
b_small = entropy_slope(a, t, SHEAR, gamma0 * SHEAR)
assert abs(b_small / (-dc44_dt * gamma0) - 1) < 0.02
print(f"dC44/dT at fixed lattice {dc44_dt*1e3:.3f} MPa/K")
print(f"shear {gamma0:.3f}: stress {c44[0]*gamma0*1e3:.1f} MPa, "
      f"b_yz {b_small*1e6:.3f} kPa/K")
print(f"C44 gap there, from law {t*b_small**2/c*1e9:.3f} Pa")
s0 = entropy(spectrum(a), t)
dt_stretch = isentropic_temperature(spectrum(a, gamma0 * XX), t, s0) - t
dt_shear = isentropic_temperature(spectrum(a, gamma0 * SHEAR), t, s0) - t
dt_stretch_law = -t * b * gamma0 / c
dt_shear_law = t * dc44_dt * gamma0**2 / (2 * c)
assert abs(dt_stretch / dt_stretch_law - 1) < 0.02
assert abs(dt_shear / dt_shear_law - 1) < 0.02
print(f"temperature change, xx strain 0.001: {dt_stretch:.4f} K, "
      f"law {dt_stretch_law:.4f} K")
print(f"temperature change, yz shear 0.001: {dt_shear:.3e} K, "
      f"law {dt_shear_law:.3e} K")

# Individual phonons respond to shear; rotated partners cancel.
k_pair = np.array([[0.3, 0.5, 0.2], [-0.3, -0.5, 0.2]])
pair_rate = log_rate(a, k_pair)
assert np.max(np.abs(pair_rate[0] + pair_rate[1])) < 1e-8
assert np.max(np.abs(pair_rate[0])) > 0.1
print("k = (0.3, 0.5, 0.2) and (-0.3, -0.5, 0.2), unit 2*pi/a")
for i in range(3):
    print(f"branch {i+1}: dln(omega)/dgamma {pair_rate[0,i]:.4f} "
          f"and {pair_rate[1,i]:.4f}")
heat_modes = mode_heat(spectrum(a)[1], t)
mean_rate = np.sum(heat_modes * log_rate(a, MESH)) / heat_modes.sum()
assert abs(mean_rate) < 1e-8

# Strain faster than phonon collisions: occupations frozen at their start.
generic = make_mesh(12, (0.137, 0.311, 0.423))
hw0 = spectrum(a, ZERO, generic)[1]
occupation = 1 / np.expm1(hw0 / (KB * t))


def frozen_minus_isothermal(gamma):
    hw = spectrum(a, gamma * SHEAR, generic)[1]
    return np.sum(occupation * hw
                  - KB * t * np.log1p(-np.exp(-hw / (KB * t)))) / len(hw)


step = 2e-4
frozen_gap = GPA / (a**3 / 4) * (frozen_minus_isothermal(step)
    - 2 * frozen_minus_isothermal(0) + frozen_minus_isothermal(-step)) / step**2
rates = log_rate(a, generic)
heat0 = mode_heat(hw0, t)
frozen_law = GPA / (a**3 / 4) * t * np.sum(heat0 * rates**2) / len(hw0)
assert abs(frozen_gap / frozen_law - 1) < 0.02
rms_rate = np.sqrt(np.sum(heat0 * rates**2) / heat0.sum())
print(f"heat-weighted dln(omega)/dgamma: mean {mean_rate:.1e}, rms {rms_rate:.3f}")
print(f"frozen-occupation C44 excess {frozen_gap:.3f} GPa, law {frozen_law:.3f} GPa")

# Sizes of neglected effects and numerical error.
sigma = np.sqrt(KB * t / (4 * morse(a / np.sqrt(2))[2]))
axis = np.linspace(-6 * sigma, 6 * sigma, 49)
shift = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
cage = sum(morse(np.linalg.norm(shift + s * a * bond, axis=1))[0]
           for bond in HALF_BONDS for s in (1, -1))
cage -= cage.min()
prob = np.exp(-cage / (KB * t))
prob /= prob.sum()
variance = prob @ cage**2 - (prob @ cage)**2
anharmonic = (variance / (KB * t)**2 - 1.5) / 3
fermi = const.hbar**2 * (3 * np.pi**2 * 4 / (a * 1e-9)**3)**(2 / 3) / (2 * const.m_e)
c_electron = np.pi**2 / 2 * KB * (const.k * t / fermi)
electron_share = c_electron * GPA / (a**3 / 4) / c
fine = make_mesh(16)
gap_fine = t * entropy_slope(a, t, XX, k=fine)**2 / heat_density(a, t, k=fine)
mesh_error = gap_fine / (t * b_direct**2 / c) - 1
assert abs(mesh_error) < 0.01
print(f"anharmonic shift of heat capacity, cage estimate {100*anharmonic:.2f} %")
print(f"free-electron heat capacity / phonon {100*electron_share:.2f} %")
print(f"C11 gap change on finer phonon mesh {100*mesh_error:.3f} %")
rough_b, rough_alpha, rough_c = 140.0, 17e-6, 3.5e-3   # GPa, 1/K, GPa/K
rough_gap = t * (3 * rough_b * rough_alpha)**2 / rough_c
print(f"rough copper inputs: B {rough_b:.0f} GPa, alpha {rough_alpha*1e6:.0f} ppm/K, "
      f"c {rough_c*1e3:.1f} MJ/(m^3 K)")
print(f"C11 gap from rough copper inputs {rough_gap:.1f} GPa")
print("all good")
```

Printed output:

```
Morse depth 0.36 eV, range 18.0 1/nm, minimum 0.2535 nm
atomic mass 63.55 u, temperature of use 400 K
100 K: C11 gap 0.6529 GPa, law 0.6521 GPa
100 K: C12 gap 0.6529 GPa, C44 gap 1.2e-09 GPa
300 K: C11 gap 3.4626 GPa, law 3.4625 GPa
300 K: C12 gap 3.4626 GPa, C44 gap 1.2e-09 GPa
400 K: C11 gap 4.8026 GPa, law 4.8026 GPa
400 K: C12 gap 4.8026 GPa, C44 gap -1.3e-09 GPa
lattice constant 0.36104 nm, expansivity 17.16 ppm/K
C11 isothermal 187.346, isentropic 192.149 GPa
C12 isothermal 92.055, isentropic 96.858 GPa
C44 isothermal 93.732, isentropic 93.732 GPa
bulk modulus isothermal 123.819, isentropic 128.621 GPa
b = 3*B*alpha 6.375 MPa/K, heat capacity 3.385 MJ/(m^3 K)
entropy slope: xx 6.375, yz 2.5e-13 MPa/K
C44 gap at pressure 4.07 GPa: -1.3e-09 GPa
C44 gap at 1% z strain: -1.5e-10 GPa
C44 gap at shear 0.02: 1.137e-06 GPa, law 1.137e-06 GPa
dC44/dT at fixed lattice -0.101 MPa/K
shear 0.001: stress 93.7 MPa, b_yz 0.100 kPa/K
C44 gap there, from law 1.191 Pa
temperature change, xx strain 0.001: -0.7526 K, law -0.7533 K
temperature change, yz shear 0.001: -5.927e-06 K, law -5.946e-06 K
k = (0.3, 0.5, 0.2) and (-0.3, -0.5, 0.2), unit 2*pi/a
branch 1: dln(omega)/dgamma -1.0162 and 1.0162
branch 2: dln(omega)/dgamma 0.5962 and -0.5962
branch 3: dln(omega)/dgamma -1.0947 and 1.0947
heat-weighted dln(omega)/dgamma: mean -3.6e-14, rms 0.817
frozen-occupation C44 excess 0.903 GPa, law 0.903 GPa
anharmonic shift of heat capacity, cage estimate -1.33 %
free-electron heat capacity / phonon 0.84 %
C11 gap change on finer phonon mesh 0.041 %
rough copper inputs: B 140 GPa, alpha 17 ppm/K, c 3.5 MJ/(m^3 K)
C11 gap from rough copper inputs 5.8 GPa
all good
```
